# One Steady Suppressor Coverage, and the Feedbacks That Allow Bistability: a program that tests the result

```python
"""
Result under test: Langmuir adsorption of a suppressor, linear site blocking
and removal proportional to growth give exactly one steady coverage when the
interfacial potential AND the interfacial suppressor concentration are fixed
(and desorption or leakage growth is nonzero). Suppressor depletion, nonlinear
blocking or lateral attraction can give three steady states.

theta  covered fraction;  u = 1 - theta  open fraction
a      adsorption rate at bulk concentration (1/s);  d  desorption rate (1/s)
s      removal rate constant at bare-surface growth speed (1/s)
leak   growth speed of a covered site relative to a bare site;  q = 1 - leak
M      adsorption velocity / mass-transfer velocity (0 = fixed concentration)
w      quadratic share of the blocking law;  g  lateral attraction / kT
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

LOGIT = np.linspace(-18.0, 18.0, 4001)


def split(y):
    """Covered and open fractions, both accurate near 0 and 1."""
    return 1 / (1 + np.exp(-y)), 1 / (1 + np.exp(y))


def rate(theta, u, a, d, s, leak, M=0.0, w=0.0, g=0.0):
    """d(theta)/dt from the separate elementary rates."""
    supply = (1 + M * d * theta / a) / (1 + M * u)  # C_interface / C_bulk; do not combine M with g
    growth = leak + (1 - leak) * ((1 - w) * u + w * u**2)
    return (a * supply * np.exp(g * theta) * u - d * theta
            - s * theta * growth)


def count(a, d, s, leak, **extra):
    sign = np.sign(rate(*split(LOGIT), a, d, s, leak, **extra))
    return int(np.sum(sign[1:] * sign[:-1] < 0))


def states(a, d, s, leak, **extra):
    def fun(y):
        return rate(*split(y), a, d, s, leak, **extra)
    val = fun(LOGIT)
    where = np.nonzero(val[1:] * val[:-1] < 0)[0]
    return [float(split(brentq(fun, LOGIT[i], LOGIT[i + 1], xtol=1e-13))[0])
            for i in where]


def most_states(a, leak, **extra):
    """Largest number of steady states met in a scan over growth speed."""
    return max(count(a, 0.0, s, leak, **extra)
               for s in a * np.geomspace(0.1, 10, 2000))


def coverage_formula(a, d, s, leak):
    B = a + d + s
    return 2 * a / (B + np.sqrt(B**2 - 4 * a * s * (1 - leak)))


# --- uniqueness, closed form and relaxation rate, random parameters ---
rng = np.random.default_rng(4)
n_random = 1000
for _ in range(n_random):
    a, d, s = 10 ** rng.uniform(-2, 2, 3)
    leak = 10 ** rng.uniform(-3, 0)
    found = states(a, d, s, leak)
    assert len(found) == 1
    th = coverage_formula(a, d, s, leak)
    assert abs(found[0] - th) < 1e-9
    h = 1e-4 * min(th, 1 - th)
    slope = (rate(th + h, 1 - th - h, a, d, s, leak)
             - rate(th - h, 1 - th + h, a, d, s, leak)) / (2 * h)
    relax = np.sqrt((a + d + s)**2 - 4 * a * s * (1 - leak))
    assert abs(slope + relax) < 1e-5 * (a + d + s)

# --- degenerate case: no desorption, no leakage, a < s ---
assert rate(1.0, 0.0, 1.0, 0.0, 2.0, 0.0) == 0.0
run = solve_ivp(lambda t, y: rate(y, 1 - y, 1.0, 0.0, 2.0, 0.0), (0, 60),
                [1 - 1e-6], rtol=1e-9, atol=1e-12)
assert abs(run.y[0, -1] - 0.5) < 1e-6   # full coverage is unstable

# --- current rises with overpotential, so a series resistor adds no state ---
for _ in range(60):
    a, d, s_zero = 10 ** rng.uniform(-1, 1, 3)
    leak_zero = 10 ** rng.uniform(-3, 0)
    slope_ratio = rng.uniform(0.2, 1.0)  # covered / bare Tafel exponent
    current = []
    for x in np.linspace(0, 8, 30):
        s = s_zero * np.exp(x)
        leak = leak_zero * np.exp((slope_ratio - 1) * x)
        th = brentq(lambda t: rate(t, 1 - t, a, d, s, leak), 0, 1,
                    xtol=1e-14)
        current.append(s * (1 - th + leak * th))
    assert np.all(np.diff(current) > 0)

# --- worked example: round model parameters ---
T = 298.15                # K
eta = 0.18                # V, overpotential
alpha = 0.5               # transfer coefficient
i_zero = 0.1              # mA/cm2, exchange current density
n_el = 2                  # electrons per metal atom
molar_volume = 7.1        # cm3/mol
removal_length = 1.0      # nm of growth
leak = 0.01
k_ads = 100.0             # 1/(mM s)
c_bulk = 0.02             # mM
gamma = 0.1               # mM um, full suppressor layer
D = 200.0                 # um2/s
path_short, path_long = 10.0, 100.0   # um
F = const.e * const.N_A
v_thermal = const.k * T / const.e
q = 1 - leak
a = k_ads * c_bulk
nm_s_per_mA = 10 * molar_volume * 1e-6 / (n_el * F) * 1e9
j_bare = i_zero * np.exp(alpha * eta / v_thermal)
v_bare = j_bare * nm_s_per_mA
s = v_bare / removal_length


def current_at(theta):
    return j_bare * (1 - theta + leak * theta)


theta_fixed = coverage_formula(a, 0.0, s, leak)
relax_fixed = np.sqrt((a + s)**2 - 4 * a * s * q)
for start in (0.0, 1.0):
    run = solve_ivp(lambda t, y: rate(y, 1 - y, a, 0.0, s, leak), (0, 60),
                    [start], rtol=1e-9, atol=1e-12)
    assert abs(run.y[0, -1] - theta_fixed) < 1e-6

# --- threshold for bistability by suppressor depletion ---
M_crit = brentq(lambda M: M * (2 * q - 1) - q
                - 3 * (leak * q**2 * M**2)**(1 / 3), 1, 20)
assert most_states(a, leak, M=0.9 * M_crit) == 1
assert most_states(a, leak, M=1.1 * M_crit) == 3
path_crit = M_crit * D / (k_ads * gamma)
M_short = k_ads * gamma * path_short / D
M_long = k_ads * gamma * path_long / D
short_states = states(a, 0.0, s, leak, M=M_short)
long_states = states(a, 0.0, s, leak, M=M_long)
assert len(short_states) == 1 and len(long_states) == 3

# --- edges of the bistable window on the long path ---
edge = np.roots([2 * q * M_long, q + M_long * (1 - 2 * q), 0, leak])
edge = np.array([r.real for r in edge
                 if abs(r.imag) < 1e-10 and 0 < r.real < 1])
assert len(edge) == 2
s_edge = np.sort(a / ((1 - edge) * (leak + q * edge)
                      * (1 / edge + M_long)))
for factor, inside in ((0.999, False), (1.001, True)):
    n_low = count(a, 0.0, s_edge[0] * factor, leak, M=M_long)
    n_high = count(a, 0.0, s_edge[1] / factor, leak, M=M_long)
    assert n_low == n_high == (3 if inside else 1)
eta_edge = v_thermal / alpha * np.log(
    s_edge * removal_length / nm_s_per_mA / i_zero)

# --- time-dependent diffusion: empty surface under a suppressor-free layer,
# --- and full surface under a layer at bulk concentration ---
cells = 30
dx = path_long / cells


def diffusion(t, y):
    c, th = np.append(y[:-1], c_bulk), y[-1]
    uptake = k_ads * c[0] * (1 - th)
    flux = D * np.diff(c) / dx
    dc = np.empty(cells)
    dc[0] = (flux[0] - gamma * uptake) / (dx / 2)
    dc[1:] = np.diff(flux) / dx
    return np.append(dc, uptake - s * th * (1 - th + leak * th))


end_theta, end_conc = [], []
for filled in (0.0, 1.0):
    y0 = np.append(np.full(cells, filled * c_bulk), filled)
    run = solve_ivp(diffusion, (0, 5000), y0, method="BDF",
                    rtol=1e-7, atol=1e-10)
    assert run.success
    end_theta.append(run.y[-1, -1])
    end_conc.append(run.y[0, -1])
assert abs(end_theta[0] - long_states[0]) < 1e-4
assert abs(end_theta[1] - long_states[2]) < 1e-4
conc_ratio = [1 / (1 + M_long * (1 - th)) for th in long_states]
assert abs(end_conc[0] / c_bulk - conc_ratio[0]) < 1e-3
assert abs(end_conc[1] / c_bulk - conc_ratio[2]) < 1e-3

# --- other feedbacks at fixed interfacial concentration ---
w_crit = brentq(lambda w: q * (2 * w - 1)
                - 3 * (leak * q**2 * w**2)**(1 / 3), 0.5, 1)
assert most_states(a, leak, w=0.9 * w_crit) == 1
assert most_states(a, leak, w=1.1 * w_crit) == 3
g_crit = minimize_scalar(
    lambda t: 1 / t + leak / ((1 - t) * (1 - q * t)),
    bounds=(0.3, 0.99), method="bounded").fun
assert most_states(a, leak, g=0.9 * g_crit) == 1
assert most_states(a, leak, g=1.1 * g_crit) == 3

# --- size of neglected effects ---
d_low, d_high = 0.0, 0.5
assert count(a, d_high, s, leak, M=M_long) == 1
for _ in range(40):
    d_mid = (d_low + d_high) / 2
    if count(a, d_mid, s, leak, M=M_long) == 3:
        d_low = d_mid
    else:
        d_high = d_mid
D_metal, c_metal = 500.0, 1000.0      # um2/s, mM
j_limit = n_el * F * D_metal * 1e-12 * c_metal / (path_long * 1e-6) / 10
j_active = current_at(long_states[0])
gap_cm, conductivity = 1.0, 0.5       # cm, S/cm
ohmic_mV = j_active * gap_cm / conductivity
reverse = np.exp(-n_el * eta / v_thermal)

print(f"random parameter sets, each with one state: {n_random}")
print(f"temperature: {T:.2f} K")
print(f"overpotential: {eta:.3f} V")
print(f"transfer coefficient: {alpha:.2f}")
print(f"exchange current density: {i_zero:.2f} mA/cm2")
print(f"electrons per metal atom: {n_el}")
print(f"metal molar volume: {molar_volume:.1f} cm3/mol")
print(f"removal length: {removal_length:.1f} nm")
print(f"leakage ratio: {leak:.3f}")
print(f"adsorption constant: {k_ads:.0f} 1/(mM s)")
print(f"bulk suppressor concentration: {c_bulk:.3f} mM")
print(f"full suppressor layer: {gamma * 100:.1f} pmol/cm2")
print(f"suppressor diffusivity: {D:.0f} um2/s")
print(f"adsorption velocity: {k_ads * gamma:.1f} um/s")
print(f"adsorption rate a: {a:.3f} 1/s")
print(f"bare current density: {j_bare:.3f} mA/cm2")
print(f"bare growth speed: {v_bare:.4f} nm/s")
print(f"removal rate constant s: {s:.4f} 1/s")
print(f"fixed concentration, coverage: {theta_fixed:.4f}")
print(f"fixed concentration, current: "
      f"{current_at(theta_fixed):.4f} mA/cm2")
print(f"fixed concentration, relaxation rate: {relax_fixed:.3f} 1/s")
print(f"critical M for bistability at some overpotential: {M_crit:.3f}")
print(f"critical diffusion path for bistability at some overpotential: {path_crit:.1f} um")
print(f"short path: {path_short:.0f} um, M = {M_short:.2f}")
print(f"short path, only coverage: {short_states[0]:.4f}")
print(f"short path, interfacial/bulk concentration: "
      f"{1 / (1 + M_short * (1 - short_states[0])):.4f}")
print(f"long path: {path_long:.0f} um, M = {M_long:.2f}")
for name, th, ratio in zip(("active", "middle", "suppressed"),
                           long_states, conc_ratio):
    print(f"long path, {name} coverage: {th:.4f}")
    print(f"  interfacial/bulk concentration: {ratio:.4f}")
    print(f"  current density: {current_at(th):.4f} mA/cm2")
    print(f"  growth speed: {current_at(th) * nm_s_per_mA:.4f} nm/s")
print(f"diffusion run from empty surface and suppressor-free layer, coverage: {end_theta[0]:.4f}")
print(f"diffusion run from full surface and layer at bulk concentration, coverage: {end_theta[1]:.4f}")
print(f"active/suppressed current ratio: "
      f"{j_active / current_at(long_states[2]):.2f}")
print(f"bistable window, lower edge: {eta_edge[0]:.4f} V")
print(f"bistable window, upper edge: {eta_edge[1]:.4f} V")
print(f"fixed concentration, critical quadratic share of blocking at some overpotential: {w_crit:.3f}")
print(f"fixed concentration, critical lateral attraction at some overpotential: {g_crit:.3f} kT")
print(f"fixed concentration, critical lateral attraction at some overpotential: {g_crit * v_thermal * 1e3:.1f} meV")
print(f"long path, desorption rate that ends bistability at the set overpotential: {d_low:.4f} 1/s")
print(f"metal diffusivity: {D_metal:.0f} um2/s")
print(f"metal-ion concentration: {c_metal:.0f} mM")
print(f"active current / metal limiting current: "
      f"{j_active / j_limit:.4f}")
print(f"reverse/forward metal reaction: {reverse:.1e}")
print(f"electrolyte gap: {gap_cm:.1f} cm at {conductivity:.1f} S/cm")
print(f"ohmic drop, active state: {ohmic_mV:.2f} mV")
print("all good")
```

Output:

```
random parameter sets, each with one state: 1000
temperature: 298.15 K
overpotential: 0.180 V
transfer coefficient: 0.50
exchange current density: 0.10 mA/cm2
electrons per metal atom: 2
metal molar volume: 7.1 cm3/mol
removal length: 1.0 nm
leakage ratio: 0.010
adsorption constant: 100 1/(mM s)
bulk suppressor concentration: 0.020 mM
full suppressor layer: 10.0 pmol/cm2
suppressor diffusivity: 200 um2/s
adsorption velocity: 10.0 um/s
adsorption rate a: 2.000 1/s
bare current density: 3.321 mA/cm2
bare growth speed: 1.2220 nm/s
removal rate constant s: 1.2220 1/s
fixed concentration, coverage: 0.9851
fixed concentration, current: 0.0822 mA/cm2
fixed concentration, relaxation rate: 0.838 1/s
critical M for bistability at some overpotential: 2.076
critical diffusion path for bistability at some overpotential: 41.5 um
short path: 10 um, M = 0.50
short path, only coverage: 0.9848
short path, interfacial/bulk concentration: 0.9925
long path: 100 um, M = 5.00
long path, active coverage: 0.4130
  interfacial/bulk concentration: 0.2541
  current density: 1.9633 mA/cm2
  growth speed: 0.7224 nm/s
long path, middle coverage: 0.8158
  interfacial/bulk concentration: 0.5205
  current density: 0.6390 mA/cm2
  growth speed: 0.2351 nm/s
long path, suppressed coverage: 0.9813
  interfacial/bulk concentration: 0.9146
  current density: 0.0946 mA/cm2
  growth speed: 0.0348 nm/s
diffusion run from empty surface and suppressor-free layer, coverage: 0.4130
diffusion run from full surface and layer at bulk concentration, coverage: 0.9813
active/suppressed current ratio: 20.75
bistable window, lower edge: 0.1743 V
bistable window, upper edge: 0.1876 V
fixed concentration, critical quadratic share of blocking at some overpotential: 0.773
fixed concentration, critical lateral attraction at some overpotential: 1.481 kT
fixed concentration, critical lateral attraction at some overpotential: 38.1 meV
long path, desorption rate that ends bistability at the set overpotential: 0.0224 1/s
metal diffusivity: 500 um2/s
metal-ion concentration: 1000 mM
active current / metal limiting current: 0.0203
reverse/forward metal reaction: 8.2e-07
electrolyte gap: 1.0 cm at 0.5 S/cm
ohmic drop, active state: 3.93 mV
all good
```
